\section*{The transition temperature of Slater's ice-rule model of KH2PO4}

\section{Result and model}

Slater's model of KH$_2$PO$_4$ has its ferroelectric transition at
\begin{equation}
T_c=\frac{\varepsilon}{k\ln 2},
\label{tc}
\end{equation}
where $\varepsilon>0$ is the energy of an unpolarized proton arrangement around a PO$_4$ group, measured from the two polarized ones. Within the model this value is exact. The free energy vanishes below $T_c$, and the energy per group jumps at $T_c$ by at least $\varepsilon/2$. Slater's counting approximation gives the same $T_c$ and a closed free energy above it.

Each PO$_4$ group has four hydrogen bonds, two through its upper oxygens and two through its lower ones. Every bond joins an upper oxygen of one group to a lower oxygen of a group in the next layer along the polar axis $c$, and its proton sits near one end or the other. The assumptions are as follows.
\begin{itemize}
\item Exactly two protons are near each group (the ice rule). Violations have infinite energy.
\item If both near protons are at upper oxygens, or both at lower oxygens, the energy is 0. These two arrangements carry opposite dipoles along $c$.
\item If one is at an upper and one at a lower oxygen, the energy is $\varepsilon$. There are $2\times2=4$ such mixed arrangements, with no dipole along $c$.
\item Protons are classical. There is no tunnelling and no further interaction between groups.
\end{itemize}

The crystal has $L$ layers, $N$ groups and $m$ bonds between successive layers. Each group has two lower bonds, so $N=mL/2$. Lateral boundaries are periodic; the bonds at the top and bottom are free. With
\begin{equation}
x=e^{-\varepsilon/kT},\qquad Z=\sum_C x^{n(C)},\qquad
\phi=\lim_{L\to\infty}\frac{\ln Z}{N},
\end{equation}
$C$ runs over the allowed proton arrangements and $n(C)$ is the number of mixed groups. The free energy per group is $-kT\phi$. The width may stay fixed or grow with $L$.

\section{Conserved lines}

Assign to each bond the bit 0 if its proton is at the lower end and 1 if it is at the upper end. For one group let $s_\downarrow$ be the sum of its two lower bits and $s_\uparrow$ that of its two upper bits. A proton on a lower bond is near the group when its bit is 1; a proton on an upper bond is near when its bit is 0. The ice rule therefore reads
\begin{equation}
s_\downarrow+(2-s_\uparrow)=2\quad\Longrightarrow\quad s_\uparrow=s_\downarrow .
\end{equation}
Bonds with bit 1 form lines that run from bottom to top without ending, and their number $j$ is the same in every layer. A group crossed by no line or by two lines is polarized; a group crossed by one line is mixed. The state without lines has polarization $p=+1$ relative to saturation, the state with $j=m$ has $p=-1$, and in general $p=1-2j/m$.

A line that meets no other has two exits from each group and pays $\varepsilon$ there. Its weight per layer is $2x$, and its free energy per layer is
\begin{equation}
-kT\ln(2x)=\varepsilon-kT\ln2 .
\end{equation}
This changes sign at $T_c$. Since lines can meet, the sign change alone does not fix the transition; the bounds below do.

\section{Proof of the transition temperature}

\subsection{Upper bound at and below $T_c$}

Order the states of a pair of bonds as $00,01,10,11$. The matrix carrying the lower pair of a group to its upper pair is
\begin{equation}
M=\begin{pmatrix}1&0&0&0\\0&x&x&0\\0&x&x&0\\0&0&0&1\end{pmatrix},
\qquad\text{row sums }1,\;2x,\;2x,\;1 .
\end{equation}
Fix the bits below a layer and sum over the bits above it. The groups of the layer act on separate pairs, so the sum is a product of row sums. For $2x\le1$ it is at most 1. Summing layer by layer from the top down leaves at most 1 for each of the $2^m$ bottom states. The two saturated states contribute 1 each, hence
\begin{equation}
2\le Z\le2^m,\qquad
0<\frac{\ln Z}{N}\le\frac{m\ln2}{N}=\frac{2\ln2}{L}.
\label{upper}
\end{equation}
Therefore $\phi=0$ for all $T\le T_c$.

\subsection{The point $2x=1$}

Here all row sums equal 1, and each bottom state contributes exactly 1. Thus $Z=2^m$, and the states with $j$ lines contribute $\binom mj$. All line numbers have $\phi=0$ in the limit of many layers: at $T_c$ the free energy does not depend on the polarization.

The columns of $M$ also sum to 1. If the bits below a layer are independent and equally likely to be 0 or 1, so are the bits above it. The two lower bits of a group then differ with probability $1/2$, and
\begin{equation}
\langle n\rangle_c=\frac N2,
\label{mean}
\end{equation}
where $\langle\cdot\rangle_c$ is the average with the weights at $2x=1$.

\subsection{Lower bound above $T_c$}

Write $x^n=(1/2)^n(2x)^n$ and use Jensen's inequality, $\langle e^{y}\rangle\ge e^{\langle y\rangle}$:
\begin{align}
Z&=2^m\left\langle(2x)^n\right\rangle_c
 \ge2^m\exp\!\left[\langle n\rangle_c\ln(2x)\right],\nonumber\\
\ln Z&\ge m\ln2+\frac N2\ln(2x).
\label{lower}
\end{align}
For $2x>1$ this gives $\phi\ge\frac12\ln(2x)>0$. Since $\phi=0$ for $2x\le1$, the free energy is singular at $2x=1$, that is, at $e^{-\varepsilon/kT_c}=1/2$, which is Eq.~\eqref{tc}. The argument uses two bonds down and two bonds up per group, but not the dimension of the network.

\subsection{Energy jump}

Put $s=\ln(2x)$. The energy per group is
\begin{equation}
u=\varepsilon\frac{\langle n\rangle}{N}=\varepsilon\frac{d\phi}{ds}.
\end{equation}
Below $T_c$ it is zero. The second derivative of $\ln Z$ with respect to $s$ is the variance of $n$, so $\phi$ is convex in $s$. With $\phi(0)=0$, convexity and Eq.~\eqref{lower} give, for $s>0$,
\begin{equation}
\frac{d\phi}{ds}\ge\frac{\phi(s)-\phi(0)}{s}\ge\frac12
\quad\Longrightarrow\quad u\ge\frac{\varepsilon}{2}.
\end{equation}
The transition is of first order, with an energy jump of at least $\varepsilon/2$ and an entropy jump of at least $\frac12k\ln2$ per group.

\section{The transition in a field}

Let the polarized arrangements have energies $\mp\mu E$ in a field $E\ge0$ that favours $p=+1$, and set $h=\mu E/kT$. Divide $Z$ by the weight $e^{Nh}$ of the favoured saturated state. The relative weights of a group become
\begin{equation}
1\ \text{(no line)},\qquad xe^{-h}\ \text{(one line)},\qquad e^{-2h}\ \text{(two lines)},
\end{equation}
and the row sums are $1$, $2xe^{-h}$ and $e^{-2h}$. If $2xe^{-h}\le1$, the previous argument gives $1\le Ze^{-Nh}\le2^m$, so $\phi=h$. For $2xe^{-h}<1$ the polarization $p=\partial\phi/\partial h$ is therefore saturated. For $T\le T_c$ this holds for every $E>0$, however weak: the spontaneous polarization, defined by $E\to0^+$ after the limit of a large crystal, is the full one.

Saturation is lost as soon as $2xe^{-h}>1$. To show this, let the bottom bits be independent, each equal to 1 with probability $q$, and choose the exits of single lines with probability $1/2$. A group maps the pair probabilities $(1-q)^2$, $q(1-q)$, $q(1-q)$, $q^2$ onto themselves, so the same distribution holds in every layer. A group is mixed with probability $2q(1-q)$ and doubly crossed with probability $q^2$. The bottom probabilities do not exceed 1, so including them as factors can only lower the sum. Jensen's inequality then gives, with $\delta=\ln(2x)-h$,
\begin{equation}
\phi-h\ge2q(1-q)\delta-2hq^2=2q\delta-2q^2(\delta+h).
\end{equation}
The right side is largest at $q=\delta/[2(\delta+h)]$, so that
\begin{equation}
\phi-h\ge\frac{\delta^2}{2(\delta+h)}>0\qquad(\delta>0).
\end{equation}
At $h=0$ this is the earlier bound $\frac12\ln(2x)$. At fixed $T$, $\phi-h$ is convex in $h$ and reaches zero at $\delta=0$, so its slope $p-1$ is negative wherever $\delta>0$. Full saturation therefore ends at
\begin{equation}
T_s(E)=\frac{\varepsilon+\mu E}{k\ln2}.
\end{equation}
Equivalently, above $T_c$ a field $\mu E=kT\ln2-\varepsilon$ is needed to saturate the crystal. These bounds do not decide the order of the transition at $E>0$.

\section{Slater's free energy}

\subsection{Counting}

Above $T_c$ the bounds do not give $\phi$ itself. Slater's approximation does so at fixed $p$. Let $a$ and $b$ be the fractions of groups with $p=+1$ and $p=-1$, and $c=1-a-b$ the mixed fraction, shared equally by its four arrangements. Then
\begin{equation}
a=\frac{1-c+p}{2},\quad b=\frac{1-c-p}{2},\quad
q_\pm=\frac{1\pm p}{2},
\end{equation}
where $q_+=a+c/2$ and $q_-=b+c/2$ are the fractions of bonds with bit 0 and bit 1. Choosing the groups independently gives the entropy per group, in units of $k$,
\begin{equation}
S_g=-a\ln a-b\ln b-c\ln\frac c4 .
\end{equation}
Each of the $2N$ bonds has then been described twice, once from each end. Treating the two descriptions as random patterns with the same fractions $q_\pm$, the probability that they agree is $e^{-2NS_b}$, with $S_b=-q_+\ln q_+-q_-\ln q_-$. This neglects correlations around closed loops of bonds. Hence
\begin{equation}
\phi(p)=\max_c\left[S_g+c\ln x-2S_b\right].
\end{equation}

\subsection{Maximization}

At fixed $p$, $da/dc=db/dc=-\frac12$, while $S_b$ is constant. The condition for the maximum is
\begin{equation}
\tfrac12\ln(ab)-\ln\frac c4+\ln x=0
\quad\Longrightarrow\quad \frac c4=x\sqrt{ab}.
\label{stat}
\end{equation}
The second derivative, $-1/(4a)-1/(4b)-1/c$, is negative. Equation~\eqref{stat} replaces $-c\ln(c/4)+c\ln x$ by $-\frac c2\ln(ab)$, which combines with the terms in $a$ and $b$:
\begin{align}
\phi(p)&=-\left(a+\tfrac c2\right)\ln a-\left(b+\tfrac c2\right)\ln b-2S_b\nonumber\\
&=-q_+\ln\frac{a}{q_+^2}-q_-\ln\frac{b}{q_-^2}.
\label{phi}
\end{align}
To find the fractions set $r=\sqrt{ab}$. Then $c=4xr$ and $a+b=1-4xr$, and $(a+b)^2=(a-b)^2+4ab$ becomes
\begin{equation}
(16x^2-4)r^2-8xr+1-p^2=0 .
\end{equation}
The root with $r\ge0$ and $4xr\le1$, in a form that is regular at $2x=1$, is
\begin{equation}
r=\frac{1-p^2}{4x+2\sqrt{1-p^2+4x^2p^2}},\qquad
\begin{aligned}a&=\tfrac12(1-4xr+p),\\ b&=\tfrac12(1-4xr-p).\end{aligned}
\label{root}
\end{equation}
At $p=\pm1$ an implementation should return the limit $\phi=0$ directly, because the argument of one logarithm takes the form $0/0$ there.

\subsection{Which polarization wins}

In the slope of $\phi(p)$ the change of $c$ drops out at the maximum. With $\partial a/\partial p=\frac12$ and $\partial b/\partial p=-\frac12$,
\begin{equation}
\phi'(p)=\ln\frac{q_+}{q_-}-\frac12\ln\frac ab .
\end{equation}
At $2x=1$, Eq.~\eqref{stat} is solved by $a=q_+^2$, $b=q_-^2$, $c=2q_+q_-$. Then $\phi(p)=0$ for every $p$, in agreement with the exact sector sums. The left side of the first equation in \eqref{stat} falls with $c$ and rises with $x$, so its solution $c$ grows with $x$. For $0<p<1$,
\begin{equation}
\frac{\partial}{\partial c}\left(\frac ab\right)_p=\frac{a-b}{2b^2}=\frac{p}{2b^2}>0 .
\end{equation}
Hence $a/b>(q_+/q_-)^2$ and $\phi'<0$ for $2x>1$, with both signs reversed for $2x<1$. The maximum lies at $p=\pm1$ below $T_c$ and at $p=0$ above it. At $p=0$, Eq.~\eqref{root} gives $a=b=r=1/(2+4x)$, so
\begin{equation}
\phi=-\ln(4r)=\ln\frac{1+2x}{2},\qquad
u=\varepsilon c=\varepsilon\frac{2x}{1+2x}\qquad(T>T_c).
\label{para}
\end{equation}
At $T_c^+$ the energy is $\varepsilon/2$, the smallest jump allowed by the exact bound. For $T\to\infty$, $x\to1$: four of the six arrangements are mixed, and $u\to2\varepsilon/3$.

\subsection{Dielectric response above $T_c$}

For small $p$, $\ln(q_+/q_-)\approx2p$ and $\frac12\ln(a/b)\approx p/(1-c)$. Since $1-c=1/(1+2x)$ at $p=0$,
\begin{equation}
\phi'(p)\approx\left[2-(1+2x)\right]p=-(2x-1)p .
\label{curv}
\end{equation}
A weak field adds $hp$ to $\phi(p)$, and the maximum moves to
\begin{equation}
p=\frac{\mu E}{kT(2x-1)}\approx\frac{\mu E}{k\ln2\,(T-T_c)}\qquad(T\to T_c^+),
\end{equation}
because $2x-1\approx\ln2\,(T-T_c)/T_c$ there. In this approximation the susceptibility diverges at $T_c$ although the polarization jumps. The reason is the flat $\phi(p)$ at $T_c$: the restoring force on $p$ vanishes at the temperature at which the saturated states take over. For $T\to\infty$ the approximate response becomes $p=\mu E/kT$.

\section{Worked example}

Take the round model value $\varepsilon=7.0$ meV, so that $\varepsilon/k=81.23$ K. Then
\begin{equation}
T_c=\frac{81.23\ \text{K}}{0.6931}=117.2\ \text{K}.
\end{equation}
The thermal energy at the transition, $kT_c=10.1$ meV, exceeds $\varepsilon$. Slater's energy jump is $\varepsilon/2=3.5$ meV per group, or 338 J/mol. Dividing by $T_c$ gives an entropy jump of 2.88 J/(mol K).

The numerical check lists all proton arrangements on a small, laterally periodic piece of the three-dimensional network with $N=16$, $L=4$ and $m=8$. At $T_c$ its partition function is $256=2^8$, with sector sums 1, 8, 28, 56, 70, 56, 28, 8, 1 and a mean of 8 mixed groups, as derived. At $0.9\,T_c$, $Z=140.1$ lies between the bounds 2 and 256. At $1.1\,T_c$, Eq.~\eqref{lower} requires
\begin{equation}
Z\ge256\,e^{16\times0.03151}\approx424,
\end{equation}
and the listing gives 427.6.

The second calculation is a long column with $3\times2$ groups per layer. Its largest $\phi$ is zero at $0.9\,T_c$ and $T_c$, and 0.0348 at $1.1\,T_c$. So narrow a column can have a sharp transition because the line number is conserved: the transfer matrix splits into separate blocks, whose largest eigenvalues may cross.

At $1.1\,T_c$ Slater's value is 0.0320, which is 8\% below that of the column; at $1.5\,T_c$ the values are 0.1222 and 0.1316, a difference of 7\% of the column value. These percentages contain the narrowness of the column as well as Slater's neglect of loops, and they are not error estimates for the bulk crystal. Most of the difference comes from the fixed line number in a layer of only $m=12$ bonds. At $2x=1$ all states of a sector are equally likely, so at $j=m/2$ the two lower bits of a group differ with probability $m/[2(m-1)]=6/11$ instead of $1/2$, however the layers are connected. The column's energy just above $T_c$ is therefore $6\varepsilon/11$, and to first order in $s$ its $\phi$ exceeds Slater's by $s/[2(m-1)]$. At $1.1\,T_c$ this is $0.0630/22=0.0029$, close to the difference $0.0348-0.0320=0.0028$. This excess vanishes as the column widens.

The column's $\phi(p)$ has the shape derived from Slater's formula, with its maximum at $p=\pm1$ below $T_c$ and at $p=0$ above it. At $0.9\,T_c$ the column's $\phi(p)$ falls from 0 at $p=1$ to $-0.0414$ at $p=0$; at $1.1\,T_c$ it rises from 0 to 0.0348. Equation~\eqref{curv} can be read off Slater's entries at $1.1\,T_c$. Between $p=0$ and $p=0.167$ it predicts a drop of $\frac12(0.0650)(0.167)^2=0.0009$, and the table gives $0.0320-0.0311=0.0009$.

\section{Where the result fails}

\textbf{Ice-rule violations of finite energy.} Moving one proton along its bond in a saturated crystal then creates two violating groups at a finite cost. This can happen independently at a finite density of places, so $\phi>0$ at every $T>0$. The fully frozen phase and the proof based on it are lost.

\textbf{Long-range dipolar coupling.} In mean field, a coupling energy $-\frac12Jp^2$ per group adds $Jp^2/2kT$ to $\phi(p)$. Because Slater's $\phi(p)$ is flat at $\varepsilon/(k\ln2)$, even a small $J>0$ selects $p=\pm1$ there, and the transition moves to a higher temperature.

\textbf{Tunnelling.} The bond bits no longer commute with the Hamiltonian, and the classical sum $Z$ does not apply.

A value of $\varepsilon$ obtained by inserting a measured transition temperature into Eq.~\eqref{tc} is therefore an effective parameter. It reproduces that temperature, but not necessarily the energy jump or the dielectric response.

\section*{Computed values}
\begin{verbatim}
model energy eps = 7.0 meV
eps/k = 81.23 K
Tc = eps/(k ln 2) = 117.19 K
k Tc = 10.099 meV
Slater energy jump at Tc = 3.500 meV per PO4 group
Slater energy jump at Tc = 337.7 J/mol
Slater entropy jump at Tc = 2.882 J/(mol K)
listed piece: groups N = 16, layers = 4, bonds per layer m = 8
listed piece: ice-rule states = 189682
listed piece: 2^m = 256, Z at Tc = 256.000000
listed piece: Z reaches 2^m at T = 117.19 K
listed piece: mean mixed groups at Tc = 8.000
listed piece: sector sums at Tc, 0 to m lines = 1 8 28 56 70 56 28 8 1
listed piece: Z at T/Tc = 0.9 is 140.142
listed piece: Z at T/Tc = 1.1 is 427.565
column: 3 x 2 groups per layer, periodic sideways
T/Tc | T (K) | 2x | column phi | (1/2)ln 2x | Slater phi (largest over p)
0.9 | 105.47 | 0.9259 | 0.00000 | -0.03851 | 0.00000
1.0 | 117.19 | 1.0000 | 0.00000 | 0.00000 | -0.00000
1.1 | 128.91 | 1.0650 | 0.03478 | 0.03151 | 0.03200
1.5 | 175.79 | 1.2599 | 0.13158 | 0.11552 | 0.12218
T/Tc = 0.9: lines | p | column phi(p) | Slater phi(p)
0 | 1.000 | 0.00000 | 0.00000
1 | 0.833 | -0.01284 | -0.01169
2 | 0.667 | -0.02321 | -0.02116
3 | 0.500 | -0.03121 | -0.02846
4 | 0.333 | -0.03688 | -0.03364
5 | 0.167 | -0.04026 | -0.03674
6 | 0.000 | -0.04139 | -0.03777
T/Tc = 1.1: lines | p | column phi(p) | Slater phi(p)
0 | 1.000 | 0.00000 | 0.00000
1 | 0.833 | 0.01050 | 0.00967
2 | 0.667 | 0.01918 | 0.01765
3 | 0.500 | 0.02597 | 0.02391
4 | 0.333 | 0.03086 | 0.02840
5 | 0.167 | 0.03380 | 0.03110
6 | 0.000 | 0.03478 | 0.03200
Slater energy at T/Tc = 1.1: 3.610 meV
Slater energy at T/Tc = 1.5: 3.903 meV
\end{verbatim}
